## Density profile and pinch-off of a channel between in-plane gates

### Model and conventions

An InGaAs/InP in-plane-gate transistor is modelled by one electron sheet in the plane $z=0$. Two insulating lines at $x=\pm d$, of zero width, divide the sheet into a channel region $|x|<d$ and two gates $|x|>d$. All quantities are independent of $y$. The half-space $z<0$ has permittivity $\varepsilon_1$ and the half-space $z>0$ has permittivity $\varepsilon_2$. These are absolute permittivities in SI units, and

$$\varepsilon=\varepsilon_1+\varepsilon_2 .$$

The elementary charge is $e>0$. A fixed positive charge of density $en_0$ fills the plane uniformly, and electrons of density $n(x)$ compensate it in part or in excess. The net sheet charge is $\sigma=e(n_0-n)$.

Kinetic and exchange energies of the electrons are omitted, so every region that holds electrons is an equipotential. The channel has potential $\varphi=0$, and both gates have $\varphi=V_g\le 0$. Electrons occupy $|x|<b$ with $0<b<d$, and the strips $b<|x|<d$ are depleted. The conditions on the plane are

- channel, $|x|<b$: $\varphi=0$;
- depleted strips, $b<|x|<d$: $\sigma=en_0$;
- gates, $|x|>d$: $\varphi=V_g$.

No wall holds the electrons at $x=\pm b$, so the electric field is required to stay bounded there. At the gate edges $x=\pm d$ it may grow as the inverse square root of the distance, but no faster. The potential is bounded everywhere.

A bounded harmonic function in a half-space is fixed by its boundary values. Both half-spaces share the values on $z=0$, hence $\varphi(x,-z)=\varphi(x,z)$. The jump of the normal displacement then gives

$$\sigma(x)=-\varepsilon\,\partial_z\varphi(x,0^+).$$

It therefore suffices to treat $z>0$, with the sum $\varepsilon$ in place of a single permittivity.

### Result

With $k^2=1-b^2/d^2$ and the complete elliptic integrals of modulus $k$,

$$K(k)=\int_0^{\pi/2}\frac{d\theta}{\sqrt{1-k^2\sin^2\theta}},\qquad E(k)=\int_0^{\pi/2}\sqrt{1-k^2\sin^2\theta}\,d\theta ,$$

the density and the gate voltage are

$$n(x)=n_0\sqrt{\frac{b^2-x^2}{d^2-x^2}},\qquad |V_g|=V_p\left[E(k)-\frac{b^2}{d^2}K(k)\right],\qquad V_p=\frac{en_0d}{\varepsilon}.$$

The central density is $n(0)=n_0b/d$, and the channel pinches off at $|V_g|=V_p$.

### First derivation: an analytic function in the half-plane

**The boundary problem.** Let $\zeta=x+iz$ with $z>0$, and let $F=en_0/\varepsilon$. Since $\varphi$ is harmonic,

$$g(\zeta)=\partial_x\varphi-i\left(\partial_z\varphi+F\right)$$

is analytic in the upper half-plane. On the channel and on the gates $\partial_x\varphi=0$, so $g$ is imaginary. On the depleted strips $\partial_z\varphi=-F$, so $g$ is real.

**A comparison function.** Define, with the principal square root,

$$R(\zeta)=\sqrt{\frac{\zeta^2-b^2}{\zeta^2-d^2}} .$$

The fraction is real and negative only if $b^2<\zeta^2<d^2$, which does not occur for $z>0$. Hence $R$ is analytic there, and $R\to1$ at infinity. On approach to the real axis from above, $R$ is real and positive on the channel and the gates. On the right-hand strip, $\zeta^2-d^2$ is negative with a small positive imaginary part, so

$$R=-i\sqrt{\frac{x^2-b^2}{d^2-x^2}}\qquad(b<x<d).$$

On the left-hand strip the sign is reversed.

**Determination of $g$.** The quotient $h=ig/R$ is real on every boundary segment: on the channel and gates $g$ is imaginary and $R$ real, and on the strips $g$ is real and $R$ imaginary. By the Schwarz reflection principle $h$ extends to the whole plane, with possible isolated singularities at $\pm b$ and $\pm d$.

Near $\pm d$, $g$ grows no faster than $R$, so $h$ is bounded. Near $\pm b$, $g$ is bounded and $R$ vanishes as the square root of the distance, so $h$ grows at most as the inverse square root. This is weaker than a pole. All four singularities are removable, and $h$ is entire.

The boundary values of $\varphi-V_g$ vanish for $|x|>d$. The Poisson integral for the half-plane then makes $\varphi\to V_g$ and $\nabla\varphi\to0$ at infinity. Therefore $g\to-iF$ and $h\to F$. By Liouville's theorem $h=F$ everywhere, and

$$g(\zeta)=-iF\,R(\zeta).$$

**Density.** On the channel $-\varepsilon\partial_z\varphi=e(n_0-n)$, which means $\partial_z\varphi+F=en/\varepsilon$. Comparison with $g=-iFR$ gives $en/\varepsilon=FR$, or

$$n(x)=n_0\sqrt{\frac{b^2-x^2}{d^2-x^2}} .$$

**Gate voltage.** On the right-hand strip $\partial_x\varphi=g=-F\sqrt{(x^2-b^2)/(d^2-x^2)}$. The potential falls from zero at $b$ to $V_g$ at $d$, so

$$|V_g|=F\int_b^d\sqrt{\frac{x^2-b^2}{d^2-x^2}}\,dx .$$

Substitute $x^2=d^2(1-k^2\sin^2\theta)$. Then $x^2-b^2=d^2k^2\cos^2\theta$ and $d^2-x^2=d^2k^2\sin^2\theta$, and

$$|V_g|=Fd\int_0^{\pi/2}\frac{k^2\cos^2\theta}{\sqrt{1-k^2\sin^2\theta}}\,d\theta .$$

The numerator equals $(1-k^2\sin^2\theta)-(1-k^2)$, and $1-k^2=b^2/d^2$. The two terms integrate to $E(k)$ and $-(b^2/d^2)K(k)$, which is the stated voltage.

A second path provides a check. Along $x=0$ the solution gives $\partial_z\varphi=F(R-1)$, and the potential tends to $V_g$ far from the plane. Hence also

$$|V_g|=F\int_0^\infty\left[1-\sqrt{\frac{z^2+b^2}{z^2+d^2}}\right]dz .$$

### Second derivation: an integral equation for the field in the strips

**Charge produced by a potential step.** Suppose the plane has potential $0$ to the left of $x'$ and $\delta V$ to the right. The bounded harmonic function with these boundary values is

$$\delta\varphi=\delta V\left[\frac12+\frac1\pi\arctan\frac{x-x'}{z}\right],\qquad z>0 .$$

Its derivative at the plane yields the sheet charge $\delta\sigma=(\varepsilon/\pi)\,\delta V/(x-x')$.

Let $\mathcal E(x)=-\partial_x\varphi(x,0)$ be the in-plane field. The actual boundary potential is a constant plus a succession of steps $-\mathcal E(x')\,dx'$, and the constant produces no charge. The steps lie in the two depleted strips, since the conductors are equipotentials. Thus

$$\sigma(x)=\frac{\varepsilon}{\pi}\,\mathrm P\!\!\int\frac{\mathcal E(x')}{x'-x}\,dx',$$

where P denotes the principal value.

**Reduction to one interval.** The potential is taken as even in $x$, so $\mathcal E$ is odd. The contributions of $x'$ and $-x'$ combine to $2x'\mathcal E(x')/(x'^2-x^2)$ with $x'>0$. With $u=x'^2$, $v=x^2$ and $f(u)=\mathcal E(\sqrt u)$,

$$\sigma=\frac{\varepsilon}{\pi}\,\mathrm P\!\!\int_{b^2}^{d^2}\frac{f(u)}{u-v}\,du .$$

In the depleted strip $\sigma=en_0$. The unknown field therefore obeys

$$\mathrm P\!\!\int_{b^2}^{d^2}\frac{f(u)}{u-v}\,du=\pi F,\qquad b^2<v<d^2 .$$

**Solution.** Try $f=Fs$ with $s=\sqrt{(u-b^2)/(d^2-u)}$. As $u$ runs from $b^2$ to $d^2$, $s$ runs from $0$ to $\infty$, and

$$u=\frac{b^2+d^2s^2}{1+s^2},\qquad du=\frac{2(d^2-b^2)\,s\,ds}{(1+s^2)^2}.$$

Set $p=(b^2-v)/(d^2-v)$, so that $1-p=(d^2-b^2)/(d^2-v)$. Then

$$\mathrm P\!\!\int_{b^2}^{d^2}\frac{s\,du}{u-v}
=2\,\mathrm P\!\!\int_0^\infty\frac{(1-p)s^2\,ds}{(1+s^2)(s^2+p)}
=2\,\mathrm P\!\!\int_0^\infty\left[\frac1{1+s^2}-\frac p{s^2+p}\right]ds .$$

In the strip $p=-q^2<0$. The function $(1/2q)\ln|(s-q)/(s+q)|$ is an antiderivative of $1/(s^2-q^2)$. It vanishes at $s=0$ and at infinity, and its values on the two sides of $s=q$ cancel in the principal value. The second term gives nothing, the integral equals $\pi$, and the equation is satisfied.

By Tricomi's theorem for the finite Hilbert transform, two solutions that are integrable to a power between 1 and 2 differ by a multiple of $1/\sqrt{(u-b^2)(d^2-u)}$. This function diverges at $u=b^2$, and the bounded field at the channel edge excludes it. Hence

$$\mathcal E(x)=F\sqrt{\frac{x^2-b^2}{d^2-x^2}},\qquad b<x<d .$$

**Density.** In the channel $v<b^2$, so $p>0$. The same integral now equals $\pi(1-\sqrt p)$, and

$$e(n_0-n)=en_0\left(1-\sqrt{\frac{b^2-x^2}{d^2-x^2}}\right),$$

which is the stated profile.

**Gate voltage.** Let $\beta=b/d$ and $w(\beta)=|V_g|/V_p$. Integration of the field over the strip gives

$$w(\beta)=\int_\beta^1\sqrt{\frac{y^2-\beta^2}{1-y^2}}\,dy .$$

The integrand vanishes at the lower limit, so differentiation acts on the integrand alone:

$$\frac{dw}{d\beta}=-\beta\int_\beta^1\frac{dy}{\sqrt{(y^2-\beta^2)(1-y^2)}}=-\beta K(k).$$

The last step uses $y^2=1-k^2\sin^2\theta$ with $k^2=1-\beta^2$. From

$$\frac{dE}{dk}=\frac{E-K}{k},\qquad \frac{dK}{dk}=\frac{E-\beta^2K}{k\beta^2},\qquad \frac{dk}{d\beta}=-\frac{\beta}{k},$$

the function $E-\beta^2K$ has the derivative

$$\frac{\beta}{k^2}\left[(K-E)+(E-\beta^2K)\right]-2\beta K=-\beta K .$$

Both $w$ and $E-\beta^2K$ vanish at $\beta=1$, where the strip closes and $E(0)=K(0)=\pi/2$. They are therefore equal, and the voltage formula follows.

### Pinch-off

Since $dw/d\beta<0$, each voltage with $0<|V_g|<V_p$ belongs to one width $2b$. As $b\to0$, $E(k)\to1$ and $b^2K(k)\to0$, because $K$ diverges logarithmically. The limiting voltage is $V_p$, and the central density $n_0b/d$ vanishes there.

For an empty channel region, the field with $b=0$ integrates to

$$\varphi(x,0)=V_g+V_p\sqrt{1-\frac{x^2}{d^2}},\qquad |x|<d .$$

If $|V_g|>V_p$, this potential is negative throughout the region. The electron energy $-e\varphi$ then lies above the channel reference level, and the region stays empty.

### Numerical example

Let the sheet lie at the surface of an InP half-space with vacuum above it; the thicknesses of the InGaAs well and of any cap are set to zero. The compiled static dielectric constant of InP is 12.34 at 300 K (Rakita 2019), so $\varepsilon=\varepsilon_0(\varepsilon_r+1)$. The half-spacing $d=$ 200 nm and the background density $n_0=$ 3 × 10¹¹ cm$^{-2}$ are assumed. The model then pinches off at $|V_g|=$ 0.814 V.

| $b/d$ | $n(0)$ (cm$^{-2}$) | $\lvert V_g\rvert$ (V) |
|---|---|---|
| 3/4 | 2.25 × 10¹¹ | 0.298 |
| 1/2 | 1.50 × 10¹¹ | 0.547 |
| 1/4 | 7.50 × 10¹⁰ | 0.730 |

At $V_g=$ −0.4 V, numerical solution of the voltage formula gives $b=$ 131 nm and a central density of 1.96 × 10¹¹ cm$^{-2}$.

If InP fills both half-spaces, $\varepsilon=2\varepsilon_r\varepsilon_0$. The profile for a given $b$ is unchanged, and the pinch-off voltage drops to 0.440 V.

### What each route assumes

Both routes assume

- translation invariance along the channel and equal voltages on the two gates;
- a sheet of zero thickness with a uniform fixed charge;
- two homogeneous dielectrics without further charges or conductors;
- equipotential electron regions and a bounded potential;
- a bounded field at $\pm b$ and at most an inverse-square-root divergence at $\pm d$.

The first route uses these edge conditions to remove the singularities of $h$, and it needs the decay of the field at infinity to fix the constant. It does not presuppose that the potential is even in $x$; the evenness follows from the solution.

The second route takes the evenness as a premise, because it folds the two strips into one interval. It builds the decay at infinity into the superposition of steps. Its uniqueness rests on Tricomi's theorem, whose integrability condition is met by the growth allowed at the edges.